# Weak Kane nonparabolicity in a triangular inversion-layer well: a program that tests the result

```python
# Result under test: in the well V = e F z (z > 0, hard wall at z = 0), the weak
# Kane relation K (1 + alpha K) = p^2 / 2m lowers each subband by alpha E^2 / 5,
# where E is the parabolic subband energy and K the kinetic energy.
# Scaled symbols: u = z / length, energies in units of scale = e F length,
# length = (hbar^2 / (2 m e F))^(1/3), a = alpha * scale, P = -d^2/du^2.
# Numerical electrostatics uses SI constants; energies are in eV, lengths in nm.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp, cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

levels = -ai_zeros(10)[0]

# ---------- moments of the Airy states by quadrature ----------
def airy_moment(e, func):
    top = e + 12.0
    norm = quad(lambda u: airy(u - e)[0]**2, 0, top, limit=300)[0]
    value = quad(lambda u: func(u) * airy(u - e)[0]**2, 0, top, limit=300)[0]
    return value / norm

moment_rows = []
for e in levels[:3]:
    v1 = airy_moment(e, lambda u: u) / e
    v2 = airy_moment(e, lambda u: u**2) / e**2
    k2 = airy_moment(e, lambda u: (e - u)**2) / e**2
    assert abs(v1 - 2/3) < 1e-7
    assert abs(v2 - 8/15) < 1e-7
    assert abs(k2 - 1/5) < 1e-7
    moment_rows.append((v1, v2, k2))

# ---------- square-root Kane operator in a sine basis ----------
box, size = 30.0, 250
index = np.arange(1, size + 1)
wave2 = (np.pi * index / box)**2
row, col = np.meshgrid(index, index, indexing="ij")
odd = (row + col) % 2 == 1
difference = np.where(odd, row - col, 1).astype(float)
position = np.where(odd, -2 * box / np.pi**2
                    * (1 / difference**2 - 1 / (row + col)**2), 0.0)
position += np.eye(size) * box / 2

def root_model(a, level=0, inplane=0.0):
    p2 = wave2 + inplane
    # this form of the square root avoids cancellation at small a
    kinetic = 2 * p2 / (1 + np.sqrt(1 + 4 * a * p2))
    return eigh(np.diag(kinetic) + position, eigvals_only=True)[level]

parabolic_e, parabolic_c = eigh(np.diag(wave2) + position)
assert np.max(np.abs(parabolic_e[:10] - levels)) < 1e-7
p4_ratios = []
for n in range(3):
    ratio = np.sum(wave2**2 * parabolic_c[:, n]**2) / levels[n]**2
    assert abs(ratio - 1/5) < 1e-5
    p4_ratios.append(ratio)

# ---------- two differential forms, solved by inward shooting ----------
# "local": P psi = K (1 + a K) psi;  "mass": -(psi'/(1 + a K))' = K psi; K = E - u
# The start lies inside the gap, where the wanted solution decays outward.
def wall_values(energy, a, form, gap_fraction=0.5):
    depth = 9.0 if a == 0 else min(9.0, gap_fraction / a)
    k_start = -depth
    factor = 1 + a * k_start
    if form == "local":
        start = [1.0, -np.sqrt(-k_start * factor)]
        def rhs(u, y):
            k = energy - u
            return [y[1], -k * (1 + a * k) * y[0]]
    else:
        start = [1.0, -np.sqrt(-k_start / factor)]
        def rhs(u, y):
            k = energy - u
            return [(1 + a * k) * y[1], -k * y[0]]
    sol = solve_ivp(rhs, (energy + depth, 0.0), start, method="DOP853",
                    rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[:, -1] / np.hypot(*sol.y[:, -1])

def shooting_model(a, form, level=0, gap_fraction=0.5):
    e = levels[level]
    return brentq(lambda x: wall_values(x, a, form, gap_fraction)[0],
                  e - 0.5, e + 0.2, xtol=1e-11)

assert abs(shooting_model(0.0, "mass") - levels[0]) < 1e-7

# ---------- first-order coefficient, extrapolated to a = 0 ----------
models = {
    "square root": lambda a, n: root_model(a, n),
    "local": lambda a, n: shooting_model(a, "local", n),
    "energy mass": lambda a, n: shooting_model(a, "mass", n)}
coefficients = {}
a_test = 0.004
for name, solve in models.items():
    values = []
    for n in range(3):
        e = levels[n]
        coarse = (solve(a_test, n) - e) / (a_test * e**2)
        fine = (solve(a_test / 2, n) - e) / (a_test / 2 * e**2)
        values.append(2 * fine - coarse)
        assert abs(values[-1] + 1/5) < 5e-4
    coefficients[name] = values

# ---------- in-plane energy ----------
e1, inplane = levels[0], 1.0
coarse = (root_model(a_test, 0, inplane) - e1 - inplane) / a_test
fine = (root_model(a_test / 2, 0, inplane) - e1 - inplane) / (a_test / 2)
inplane_numeric = -(2 * fine - coarse)
inplane_formula = e1**2 / 5 + 2 * e1 * inplane / 3 + inplane**2
assert abs(inplane_numeric / inplane_formula - 1) < 1e-3

# ---------- semiclassical quantization and its second-order term ----------
def action(energy, a):
    return quad(lambda k: np.sqrt(k * (1 + a * k)), 0, energy,
                epsabs=1e-12, epsrel=1e-12)[0]

a_wkb = 0.01
wkb_energy = brentq(lambda x: action(x, a_wkb) - action(1.0, 0.0),
                    0.9, 1.1, xtol=1e-13)
assert abs(wkb_energy - (1 - a_wkb / 5 + 22 / 175 * a_wkb**2)) < 5e-7

def second_coefficient(a, level):
    e = levels[level]
    x = a * e
    return (root_model(a, level) / e - 1 + x / 5) / x**2

second_high = 2 * second_coefficient(0.0005, 9) - second_coefficient(0.001, 9)
assert abs(second_high - 22 / 175) < 2e-3

# ---------- worked example: rough InGaAs inversion-layer parameters ----------
mass, alpha, field = 0.041, 1.2, 0.02        # m0, 1/eV, V/nm
kin = const.hbar**2 / (2 * mass * const.m_e) / const.e * 1e18    # eV nm^2
length = (kin / field)**(1/3)
scale = field * length
a = alpha * scale
E1, E2 = levels[0] * scale, levels[1] * scale
shift = -alpha * E1**2 / 5
full = {name: scale * solve(a, 0) for name, solve in models.items()}
for energy in full.values():
    assert abs(energy - E1 - shift) < 0.3 * abs(shift)
for form in ("local", "mass"):
    assert abs(shooting_model(a, form, 0, 0.4)
               - shooting_model(a, form, 0, 0.5)) < 1e-4
step = 0.01
mass_ratio_full = 2 * step / (root_model(a, 0, step) - root_model(a, 0, -step))
mass_ratio_first = 1 + 2 * alpha * E1 / 3

# ---------- neglected effects for the same numbers ----------
barrier, barrier_mass, oxide_nm = 2.2, 0.23, 5.0      # eV, m0, nm
def soft_wall_energy(a_value):
    def mismatch(x):
        psi, flux = wall_values(x, a_value, "mass")
        slope = np.sqrt(mass / barrier_mass * (barrier / scale - x))
        return flux - slope * psi
    return scale * brentq(mismatch, 1.1, 2.3, xtol=1e-10)

soft_parabolic = soft_wall_energy(0.0)
soft_kane = soft_wall_energy(a)

eps_semi, eps_oxide, sheet = 13.9, 9.0, 2e15         # -, -, 1/m^2
depletion_bending, gap, temperature = 0.78, 0.74, 300.0   # V, eV, K
field_inv = const.e * sheet / (const.epsilon_0 * eps_semi) * 1e-9   # V/nm
field_dep = field - field_inv / 2
width = 2 * depletion_bending / field_dep
z = np.linspace(0, (levels[0] + 12) * length, 20001)
density = airy(z / length - levels[0])[0]**2
density /= trapezoid(density, z)
cumulative = cumulative_trapezoid(density, z, initial=0)
z_mean, z2_mean = trapezoid(z * density, z), trapezoid(z**2 * density, z)
hartree = field_inv * (trapezoid((1 - cumulative)**2, z) - z_mean / 2)
curvature = -field_dep * z2_mean / (2 * width)
kT = const.k * temperature / const.e
thermal_extra = alpha * (2 * E1 * kT / 3 + kT**2)
filling = 2 * np.pi * kin * sheet * 1e-18
oxide_field = (field + field_inv / 2) * eps_semi / eps_oxide
kappa = np.sqrt(barrier_mass / mass * (barrier - E1) / kin)
bending = depletion_bending + field_inv * z_mean

# ---------- output ----------
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())

for n, (v1, v2, k2) in enumerate(moment_rows, 1):
    print(f"level {n}: <V>/E {v1:.6f}, <V^2>/E^2 {v2:.6f}, <K^2>/E^2 {k2:.6f}")
print("sine-basis <(p^2/2m)^2>/E^2:", *[f"{x:.6f}" for x in p4_ratios])
for name, values in coefficients.items():
    print(f"first-order coefficient, {name}:", *[f"{x:.5f}" for x in values])
show("in-plane test lowering/a, numerical (scaled)", inplane_numeric)
show("in-plane test lowering/a, formula (scaled)", inplane_formula)
show("second-order coefficient, level 10", second_high, digits=5)
show("semiclassical second-order coefficient", 22 / 175, digits=5)
show("input mass", mass, "m0", 3)
show("input alpha", alpha, "1/eV", 2)
show("input field", field * 10, "MV/cm", 2)
show("first Airy zero magnitude", levels[0], digits=5)
show("hbar^2/2m", kin, "eV nm^2")
show("length scale", length, "nm", 3)
show("energy scale", scale * 1e3, "meV", 2)
show("parabolic E1", E1 * 1e3, "meV", 2)
show("alpha E1", alpha * E1)
show("first-order shift", shift * 1e3, "meV", 2)
show("first-order corrected E1", (E1 + shift) * 1e3, "meV", 2)
for name, energy in full.items():
    print(f"full {name}: E1 {energy*1e3:.2f}, shift {(energy-E1)*1e3:.2f} meV")
show("in-plane mass ratio, first order", mass_ratio_first)
show("in-plane mass ratio, square-root model", mass_ratio_full)
show("input oxide barrier", barrier, "eV", 2)
show("input oxide mass", barrier_mass, "m0", 2)
show("soft-wall shift, parabolic", (soft_parabolic - E1) * 1e3, "meV", 2)
show("nonparabolic shift with soft wall",
     (soft_kane - soft_parabolic) * 1e3, "meV", 2)
show("input inversion density / 1e11", sheet / 1e15, "cm^-2", 2)
show("input semiconductor permittivity", eps_semi, digits=1)
show("input depletion bending", depletion_bending, "V", 2)
show("depletion width", width, "nm", 1)
show("mean electron distance", z_mean, "nm", 2)
show("inversion-charge shift", hartree * 1e3, "meV", 2)
show("depletion-curvature shift", curvature * 1e3, "meV", 2)
show("input temperature", temperature, "K", 0)
show("thermal energy kT", kT * 1e3, "meV", 2)
show("extra lowering at in-plane energy kT", thermal_extra * 1e3, "meV", 2)
show("zero-temperature filling energy", filling * 1e3, "meV", 2)
show("parabolic E2 - E1", (E2 - E1) * 1e3, "meV", 2)
show("input oxide permittivity", eps_oxide, digits=1)
show("oxide field", oxide_field * 10, "MV/cm", 3)
show("input oxide thickness", oxide_nm, "nm", 1)
show("oxide tunnelling exponent (zero oxide field)", 2 * kappa * oxide_nm,
     digits=1)
show("input band gap", gap, "eV", 2)
show("total band bending", bending, "eV", 3)
show("bending that opens band-to-band tunnelling", gap + E1, "eV", 3)
print("checks complete")
```

Printed output:

```
level 1: <V>/E 0.666667, <V^2>/E^2 0.533333, <K^2>/E^2 0.200000
level 2: <V>/E 0.666667, <V^2>/E^2 0.533333, <K^2>/E^2 0.200000
level 3: <V>/E 0.666667, <V^2>/E^2 0.533333, <K^2>/E^2 0.200000
sine-basis <(p^2/2m)^2>/E^2: 0.200000 0.200000 0.200000
first-order coefficient, square root: -0.19998 -0.19998 -0.19997
first-order coefficient, local: -0.20000 -0.19999 -0.19998
first-order coefficient, energy mass: -0.19999 -0.19999 -0.19997
in-plane test lowering/a, numerical (scaled): 3.6517
in-plane test lowering/a, formula (scaled): 3.6521
second-order coefficient, level 10: 0.12606
semiclassical second-order coefficient: 0.12571
input mass: 0.041 m0
input alpha: 1.20 1/eV
input field: 0.20 MV/cm
first Airy zero magnitude: 2.33811
hbar^2/2m: 0.9293 eV nm^2
length scale: 3.595 nm
energy scale: 71.90 meV
parabolic E1: 168.11 meV
alpha E1: 0.2017
first-order shift: -6.78 meV
first-order corrected E1: 161.33 meV
full square root: E1 162.26, shift -5.85 meV
full local: E1 161.96, shift -6.15 meV
full energy mass: E1 162.28, shift -5.83 meV
in-plane mass ratio, first order: 1.1345
in-plane mass ratio, square-root model: 1.1279
input oxide barrier: 2.20 eV
input oxide mass: 0.23 m0
soft-wall shift, parabolic: -28.37 meV
nonparabolic shift with soft wall: -1.90 meV
input inversion density / 1e11: 2.00 cm^-2
input semiconductor permittivity: 13.9
input depletion bending: 0.78 V
depletion width: 83.4 nm
mean electron distance: 5.60 nm
inversion-charge shift: 3.65 meV
depletion-curvature shift: -4.22 meV
input temperature: 300 K
thermal energy kT: 25.85 meV
extra lowering at in-plane energy kT: 4.28 meV
zero-temperature filling energy: 11.68 meV
parabolic E2 - E1: 125.81 meV
input oxide permittivity: 9.0
oxide field: 0.329 MV/cm
input oxide thickness: 5.0 nm
oxide tunnelling exponent (zero oxide field): 35.0
input band gap: 0.74 eV
total band bending: 0.795 eV
bending that opens band-to-band tunnelling: 0.908 eV
checks complete
```
